APPENDIX. CHARGE SEPARATION IN A PERYLENE DIIMIDE DYAD: FROM DICHLOROMETHANE TO TOLUENE

Problem

A donor D is linked covalently to a perylene diimide acceptor A. Photoexcitation is followed by charge separation to D⁺–A⁻. The dyad and both solvents are treated as a model system at T = 298 K, with these assumed parameters:

Donor potential (D⁺/D): E_ox = 0.90 V
Acceptor potential (A/A⁻): E_red = −0.60 V
Excitation energy: E₀₀ = 2.30 eV
Ion radii: r₊ = 0.40 nm, r₋ = 0.50 nm
Centre-to-centre distance: R = 1.00 nm
Inner reorganisation energy: λ_i = 0.20 eV
Dichloromethane: static permittivity ε_s = 9.0, optical permittivity ε_op = 2.00
Toluene: ε_s = 2.40, ε_op = 2.25

Both potentials are reduction potentials against the same electrode, measured in dichloromethane, so ε_ref = 9.0. Permittivities are relative to vacuum, and e is the positive elementary charge.

Find for each solvent (a) the driving force ΔG, (b) the reorganisation energy λ, and (c) the barrier ΔG* from Marcus theory and from the empirical Rehm–Weller relation

ΔG* = ΔG/2 + √[(ΔG/2)² + ΔG*(0)²], with ΔG*(0) = λ/4.

Find also the change in the rate k = A exp(−ΔG*/k_BT) on moving to toluene, with the same A throughout.

Solution

Premises. The ions are charged spheres in a linear dielectric continuum and attract each other as point charges. The neutral states, ground and excited, exert no field on the solvent. E₀₀ is taken as a free energy and is the same in both solvents. Inner and solvent coordinates are classical and harmonic, with equal force constants in both states.

(a) Driving force

In the reference solvent, forming separated ions from D and A costs e(E_ox − E_red). Charging a sphere of radius r in a medium of permittivity ε costs

∫₀ᵉ q dq/(4πε₀εr) = e²/(8πε₀εr).

Transferring both ions to the new solvent therefore adds B(1/ε_s − 1/ε_ref), where

B = (e²/8πε₀)(1/r₊ + 1/r₋) = 3.24 eV.

Bringing the ions to distance R adds −C/ε_s, where

C = e²/(4πε₀R) = 1.44 eV.

The reaction starts E₀₀ above the ground state. Hence the Weller equation:

ΔG = e(E_ox − E_red) − E₀₀ − e²/(4πε₀ε_sR) − (e²/8πε₀)(1/r₊ + 1/r₋)(1/ε_ref − 1/ε_s).

Dichloromethane, where the last term vanishes:
ΔG = 1.50 eV − 2.30 eV − 0.160 eV = −0.960 eV.

Toluene:
ΔG = 1.50 eV − 2.30 eV − 0.600 eV + 0.990 eV = −0.410 eV.

The stronger attraction in toluene recovers part of the lost ion solvation. The net loss of driving force is 0.550 eV.

(b) Reorganisation energy

Charging the ion pair at distance R costs W(ε) = (B − C)/ε. To obtain the neutral pair surrounded by the solvent polarisation of the ion pair, first charge the pair reversibly, at cost W(ε_s). Then remove the charges with the slow polarisation frozen, so that only the electronic polarisation responds. With a fraction x of the charges left, the energy changes by [2W(ε_s) − 2(1 − x)W(ε_op)]dx. Integration from x = 1 to 0 gives −2W(ε_s) + W(ε_op). The sum of both steps is the solvent part of λ, so

λ = λ_i + (B − C)(1/ε_op − 1/ε_s).

Dichloromethane: λ = 0.20 eV + 0.700 eV = 0.900 eV.
Toluene: λ = 0.20 eV + 0.0500 eV = 0.250 eV.

In both solvents −ΔG exceeds λ.

(c) Barriers and rates

Along a reaction coordinate x, the initial and final free energies are λx² and λ(1 − x)² + ΔG. They cross at x = (λ + ΔG)/(2λ), which gives the Marcus barrier

ΔG* = (λ + ΔG)²/(4λ).

Barriers in meV:

Solvent | Marcus | Rehm–Weller
Dichloromethane | 1.00 | 50.1
Toluene | 25.6 | 9.32

The rate ratio k(toluene)/k(dichloromethane) is exp{[ΔG*(dichloromethane) − ΔG*(toluene)]/k_BT}. It equals 0.384 for Marcus and 4.90 for Rehm–Weller. The two relations predict opposite solvent effects for this model.

Shape of the curves

At fixed λ, both barriers equal λ/4 and have slope dΔG*/dΔG = 1/2 at ΔG = 0. The Rehm–Weller slope,

½{1 + ΔG/√[ΔG² + 4ΔG*(0)²]},

is positive for every ΔG. Its barrier therefore keeps falling as ΔG becomes more negative, and tends to ΔG*(0)²/|ΔG|. The rate levels off at A without an inverted region. The Marcus barrier rises again once −ΔG > λ.

With u = −ΔG/λ, equating the barriers gives 1 + u² = √(1 + 4u²), so for u > 0 they meet at u = √2. Here u = 1.07 in dichloromethane, below the meeting point, and u = 1.64 in toluene, above it. The Marcus barrier is accordingly the lower one in dichloromethane and the higher one in toluene.

For freely diffusing partners with 1/k_obs = 1/k_diff + 1/k, the Rehm–Weller plateau becomes k_diff when A ≫ k_diff. The linked dyad has no diffusion step, and its plateau is A.